# Peltier heat at a via junction and its reversal with current: verification in Python

```python
# Result under test: the Peltier heat released per area at a junction is
#     q = (S_A - S_B) * T * J     (current density J flows from metal A to B),
# about 1.5e8 W/m^2 for 5 uV/K, 300 K, 10 MA/cm^2, and odd in J.
# S: Seebeck coefficient, T: temperature, Pi: Peltier coefficient,
# rho: resistivity, kappa: thermal conductivity, phi: electrochemical voltage.
# All internal quantities are SI, except electron energies, which are in eV.
import math
import numpy as np
from scipy.constants import k as k_B, e as e_charge
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

# Chosen parameters of the estimate
T0 = 300.0
dS = 5e-6
J0 = 10e6 * 1e4
# Rough values for a narrow tungsten via; the free path is an upper value
height = 60e-9
width = 30e-9
rho = 15e-8
liner_rho = 200e-8
liner_thickness = 3e-9
heat_capacity = 2.6e6
coupling = 2e17
free_path = 15e-9
T_use = 378.0

k_eV = k_B / e_charge
lorenz = math.pi**2 / 3 * k_eV**2
kappa = lorenz * T0 / rho
r_liner = liner_rho * liner_thickness
q = dS * T0 * J0

# ---- Electron energy integrals: Pi and S found by separate experiments ----
E = np.linspace(-1.2, 1.2, 24001)


def fermi(mu, T):
    return expit(-(E - mu) / (k_eV * T))


def peltier(sigma, T):
    """Heat carried per charge under a small bias at uniform temperature."""
    bias = 1e-5
    flow = sigma * (fermi(bias / 2, T) - fermi(-bias / 2, T))
    return -np.sum(E * flow) / np.sum(flow)


def seebeck(sigma, T):
    """Open-circuit voltage per kelvin between a hot and a cold side."""
    step = 0.1

    def current(m):
        hot = fermi(m / 2, T + step / 2)
        cold = fermi(-m / 2, T - step / 2)
        return np.sum(sigma * (hot - cold))

    return brentq(current, -1e-3, 1e-3, xtol=1e-16) / step


slope = dS / (lorenz * T0)
sigma_A = np.exp(-slope * E / 2)
sigma_B = np.exp(slope * E / 2)
S_A_micro, S_B_micro = seebeck(sigma_A, T0), seebeck(sigma_B, T0)
dS_micro = S_A_micro - S_B_micro
dPi_micro = peltier(sigma_A, T0) - peltier(sigma_B, T0)
assert abs(dS_micro / dS - 1) < 1e-3
assert abs(dPi_micro / (T0 * dS_micro) - 1) < 1e-4

# A sharp step in sigma(E): Pi = T S must survive, the expansion must not.
sigma_step = 1 + 2 * expit(E / 0.02)
S_step = seebeck(sigma_step, T0)
Pi_step = peltier(sigma_step, T0)
S_step_expansion = -lorenz * T0 * (2 / (4 * 0.02)) / 2
assert abs(Pi_step / (T0 * S_step) - 1) < 1e-4
assert abs(S_step_expansion / S_step - 1) > 0.1

dPi_use = peltier(sigma_A, T_use) - peltier(sigma_B, T_use)
q_use_fixed_S = dS * T_use * J0
q_use_metal = dPi_use * J0
assert abs(q_use_metal / (q * (T_use / T0)**2) - 1) < 1e-3

# ---- Conserved energy flux in a graded conductor, both ends held at T0 ----
grade = 0.5e-9


def conductor(J, joints, S_start, jumps, r_extra=0.0):
    """Return temperatures at the joints and total heat leaving the ends.

    The unknown constant energy flux is J*phi + S*T*J - kappa*dT/dx.
    No Peltier source is put in. The equations are affine in that flux,
    so two trial integrations fix the solution.
    """
    length = (len(joints) + 1) * height

    def S(x):
        return S_start + sum(d * (1 + math.tanh((x - p) / grade)) / 2
                             for p, d in zip(joints, jumps))

    def resistivity(x):
        if r_extra == 0:
            return rho
        t = math.tanh((x - joints[0]) / grade)
        return rho + r_extra * (1 - t * t) / (2 * grade)

    def shoot(flux):
        def rhs(x, y):
            s = S(x)
            slope_T = (J * y[1] + s * y[0] * J - flux) / kappa
            return [slope_T, -resistivity(x) * J - s * slope_T]
        sol = solve_ivp(rhs, (0, length), [T0, 0.0], method="DOP853",
                        t_eval=list(joints) + [length], max_step=2e-10,
                        rtol=1e-11, atol=[1e-10, 1e-15])
        assert sol.success
        return sol.y

    flux_1 = S(0) * T0 * J
    flux_2 = flux_1 + 1e8
    y1, y2 = shoot(flux_1), shoot(flux_2)
    mix = (T0 - y1[0, -1]) / (y2[0, -1] - y1[0, -1])
    y = y1 + mix * (y2 - y1)
    flux = flux_1 + mix * (flux_2 - flux_1)
    out_left = S(0) * T0 * J - flux
    out_right = flux - J * y[1, -1] - S(length) * T0 * J
    return y[0, :-1], out_left + out_right


def odd_even(plus, minus):
    return (plus - minus) / 2, (plus + minus) / 2


single = ([height], dS / 2, [-dS])
T_plus, heat_plus = conductor(J0, *single)
T_minus, heat_minus = conductor(-J0, *single)
q_odd, heat_even = odd_even(heat_plus, heat_minus)
T_odd, T_even = odd_even(T_plus[0], T_minus[0])
joule_body = rho * J0**2 * height
T_peltier = q * height / (2 * kappa)
T_joule = rho * J0**2 * height**2 / (2 * kappa)
assert abs(q_odd / q - 1) < 1e-3
assert abs(heat_even / (2 * joule_body) - 1) < 1e-3
# The finite width of the graded layer lowers the peak by under one percent.
assert abs(T_odd / T_peltier - 1) < 0.02
assert abs((T_even - T0) / T_joule - 1) < 0.02

# Half current: the odd heat halves, the even heat falls fourfold.
half_plus = conductor(J0 / 2, *single)[1]
half_minus = conductor(-J0 / 2, *single)[1]
half_odd, half_even = odd_even(half_plus, half_minus)
assert abs(half_odd / q_odd - 0.5) < 1e-3
assert abs(half_even / heat_even - 0.25) < 1e-3
assert half_minus < 0 < heat_minus

# A common shift of both Seebeck coefficients must not matter.
shifted = ([height], dS / 2 - 10e-6, [-dS])
shift_odd, _ = odd_even(conductor(J0, *shifted)[1],
                        conductor(-J0, *shifted)[1])
assert abs(shift_odd / q - 1) < 1e-3

# A resistive liner adds only heat that is even in J.
liner_odd, liner_even = odd_even(conductor(J0, *single, r_liner)[1],
                                 conductor(-J0, *single, r_liner)[1])
liner_heat = r_liner * J0**2
assert abs(liner_odd / q - 1) < 2e-3
assert abs((liner_even - heat_even) / liner_heat - 1) < 5e-3

# Line B, via A, line B: the two junctions cancel in the total heat.
double = ([height, 2 * height], -dS / 2, [dS, -dS])
T2_plus, heat2_plus = conductor(J0, *double)
T2_minus, heat2_minus = conductor(-J0, *double)
pair_odd, _ = odd_even(heat2_plus, heat2_minus)
T2_odd, _ = odd_even(T2_plus, T2_minus)
T_pair = q * height / (3 * kappa)
assert abs(pair_odd / q) < 1e-3
assert abs(T2_odd[0] / -T_pair - 1) < 0.02
assert abs(T2_odd[1] / T_pair - 1) < 0.02

# ---- Electron-lattice cooling length, lattice held at fixed temperature ----
cool_length = math.sqrt(kappa / coupling)
n = 4001
dx = 20 * cool_length / (n - 1)
band = np.zeros((3, n))
band[0, 1:] = band[2, :-1] = -kappa / dx**2
band[1] = 2 * kappa / dx**2 + coupling
source = np.zeros(n)
source[n // 2] = q / dx
excess = solve_banded((1, 1), band, source)
near = excess[n // 2 - 200:n // 2 + 201]
fraction = coupling * dx * (near.sum() - (near[0] + near[-1]) / 2) / q
assert abs(fraction - (1 - math.exp(-1))) < 2e-3

# ---- Slowest thermal relaxation of two pieces between cold ends ----
# Electrons and lattice share one temperature; only electrons conduct heat.
diffusivity = kappa / heat_capacity
response = 4 * height**2 / (math.pi**2 * diffusivity)
m = 400
h = 2 * height / (m + 1)
rate = diffusivity / h**2 * eigh_tridiagonal(
    np.full(m, 2.0), np.full(m - 1, -1.0), eigvals_only=True,
    select="i", select_range=(0, 0))[0]
assert abs(response * rate - 1) < 1e-3

# ---- Printed numbers ----
MA = 1e10
print(f"Current density: {J0/MA:.1f} MA/cm^2 = {J0:.2e} A/m^2")
print(f"Seebeck difference: {dS*1e6:.2f} uV/K")
print(f"Temperature: {T0:.0f} K")
print(f"Peltier coefficient difference: {dS*T0*1e3:.3f} mV")
print(f"Peltier heat flux, J forward: {q:.3e} W/m^2 = {q/1e4:.3e} W/cm^2")
print(f"Peltier heat flux, J reversed: {dS*T0*(-J0):.3e} W/m^2")
print(f"Thermal energy kT: {k_eV*T0*1e3:.2f} meV")
print(f"Log-slope difference of sigma(E), B minus A: {slope:.3f} 1/eV")
print(f"Energy integrals, Seebeck difference: {dS_micro*1e6:.4f} uV/K")
print(f"Energy integrals, Peltier difference: {dPi_micro*1e3:.4f} mV")
print(f"Step test, S from open circuit: {S_step*1e6:.2f} uV/K")
print(f"Step test, Pi/T from bias: {Pi_step/T0*1e6:.2f} uV/K")
print(f"Step test, S from expansion: {S_step_expansion*1e6:.2f} uV/K")
print(f"Via height: {height*1e9:.0f} nm; width: {width*1e9:.0f} nm")
print(f"Via resistivity (rough): {rho*1e8:.1f} uOhm cm")
print(f"Thermal conductivity (Wiedemann-Franz): {kappa:.1f} W/(m K)")
print(f"Via current: {J0*width**2*1e6:.1f} uA")
print(f"Peltier power at one junction: {q*width**2*1e6:.4f} uW")
print(f"Joule heat of via body per area: {joule_body:.3e} W/m^2")
print(f"J where body Joule = Peltier: {dS*T0/(rho*height)/MA:.2f} MA/cm^2")
print(f"One junction, total end heat, J forward: {heat_plus:.4e} W/m^2")
print(f"One junction, total end heat, J reversed: {heat_minus:.4e} W/m^2")
print(f"One junction, odd part: {q_odd:.4e} W/m^2")
print(f"One junction, even part: {heat_even:.4e} W/m^2")
print(f"Half current, end heat, forward: {half_plus:.4e} W/m^2")
print(f"Half current, end heat, reversed: {half_minus:.4e} W/m^2")
print(f"One junction, Peltier shift, formula: {T_peltier:.4f} K")
print(f"One junction, Peltier shift, solved: {T_odd:.4f} K")
print(f"One junction, Joule rise, formula: {T_joule:.4f} K")
print(f"One junction, Joule rise, solved: {T_even-T0:.4f} K")
print(f"Two junctions, odd total / one flux: {abs(pair_odd/q):.1e}")
print(f"Two junctions, shift formula: +/- {T_pair:.4f} K")
print(f"Two junctions, shift at entry: {T2_odd[0]:.4f} K")
print(f"Two junctions, shift at exit: {T2_odd[1]:.4f} K")
print(f"Liner thickness (rough): {liner_thickness*1e9:.1f} nm")
print(f"Liner resistivity (rough): {liner_rho*1e8:.0f} uOhm cm")
print(f"Liner area resistance: {r_liner*1e4:.2e} Ohm cm^2")
print(f"Liner Joule heat: {liner_heat:.3e} W/m^2")
print(f"J where liner Joule = Peltier: {dS*T0/r_liner/MA:.2f} MA/cm^2")
print(f"Liner drop if half the flux crossed it (assumed share): {q/2*r_liner/(lorenz*T0):.4f} K")
print(f"Hotter use temperature: {T_use:.0f} K")
print(f"Flux when hot, S difference fixed: {q_use_fixed_S:.3e} W/m^2")
print(f"Flux when hot, S proportional to T: {q_use_metal:.3e} W/m^2")
print(f"Electron-lattice coupling (rough): {coupling:.1e} W/(m^3 K)")
print(f"Electron-lattice cooling length: {cool_length*1e9:.1f} nm")
print(f"Fraction of heat given to a fixed lattice within that length: {fraction:.3f}")
print(f"Heat capacity (rough): {heat_capacity:.2e} J/(m^3 K)")
print(f"Thermal response time: {response*1e9:.4f} ns")
print(f"Mean free path (rough upper value): {free_path*1e9:.0f} nm")
print(f"Energy gained per free path: {rho*J0*free_path*1e3:.3f} meV")
print("checks complete")
```

It prints:

```
Current density: 10.0 MA/cm^2 = 1.00e+11 A/m^2
Seebeck difference: 5.00 uV/K
Temperature: 300 K
Peltier coefficient difference: 1.500 mV
Peltier heat flux, J forward: 1.500e+08 W/m^2 = 1.500e+04 W/cm^2
Peltier heat flux, J reversed: -1.500e+08 W/m^2
Thermal energy kT: 25.85 meV
Log-slope difference of sigma(E), B minus A: 0.682 1/eV
Energy integrals, Seebeck difference: 5.0003 uV/K
Energy integrals, Peltier difference: 1.5001 mV
Step test, S from open circuit: -47.50 uV/K
Step test, Pi/T from bias: -47.50 uV/K
Step test, S from expansion: -91.61 uV/K
Via height: 60 nm; width: 30 nm
Via resistivity (rough): 15.0 uOhm cm
Thermal conductivity (Wiedemann-Franz): 48.9 W/(m K)
Via current: 90.0 uA
Peltier power at one junction: 0.1350 uW
Joule heat of via body per area: 9.000e+07 W/m^2
J where body Joule = Peltier: 16.67 MA/cm^2
One junction, total end heat, J forward: 3.3007e+08 W/m^2
One junction, total end heat, J reversed: 3.0018e+07 W/m^2
One junction, odd part: 1.5003e+08 W/m^2
One junction, even part: 1.8005e+08 W/m^2
Half current, end heat, forward: 1.2001e+08 W/m^2
Half current, end heat, reversed: -2.9992e+07 W/m^2
One junction, Peltier shift, formula: 0.0921 K
One junction, Peltier shift, solved: 0.0916 K
One junction, Joule rise, formula: 0.0553 K
One junction, Joule rise, solved: 0.0553 K
Two junctions, odd total / one flux: 9.9e-16
Two junctions, shift formula: +/- 0.0614 K
Two junctions, shift at entry: -0.0609 K
Two junctions, shift at exit: 0.0609 K
Liner thickness (rough): 3.0 nm
Liner resistivity (rough): 200 uOhm cm
Liner area resistance: 6.00e-11 Ohm cm^2
Liner Joule heat: 6.000e+07 W/m^2
J where liner Joule = Peltier: 25.00 MA/cm^2
Liner drop if half the flux crossed it (assumed share): 0.0614 K
Hotter use temperature: 378 K
Flux when hot, S difference fixed: 1.890e+08 W/m^2
Flux when hot, S proportional to T: 2.382e+08 W/m^2
Electron-lattice coupling (rough): 2.0e+17 W/(m^3 K)
Electron-lattice cooling length: 15.6 nm
Fraction of heat given to a fixed lattice within that length: 0.632
Heat capacity (rough): 2.60e+06 J/(m^3 K)
Thermal response time: 0.0776 ns
Mean free path (rough upper value): 15 nm
Energy gained per free path: 0.225 meV
checks complete
```
